# Franck-Condon overlaps by upward recursion, and where they lose precision: a numerical check

```python
"""Franck-Condon overlaps of displaced, distorted, rotated oscillators.

Result under test: with Q' = J Q + K (mass-weighted, hbar = 1) the overlaps
<m'|n> have the generating function I00 exp(z.M.z/2 + v.z), z = (final, initial),
    M = 2P - 1,  v = sqrt(2) (1 - P) kappa,  kappa = (sqrt(w') K, 0),
P being the projector on the columns of B = [sqrt(w') J; sqrt(w)].  Hence
    sqrt(n_k+1) <n+e_k> = v_k <n> + sum_l M_kl sqrt(n_l) <n-e_l>.
Raising initial quanta amplifies round-off; for equal frequencies and
Huang-Rhys factor S the gain has a closed form, used to forecast the loss.
w, w': initial and final frequencies (eV in the example); J: rotation; K: shift.
"""
from decimal import Decimal, getcontext
from math import comb, perm, sqrt

import numpy as np
from scipy import constants as const
from scipy.special import gammaln

getcontext().prec = 50
UNIT_ROUNDOFF = 2.0 ** -53
LOSS = 1e-8                      # absolute column error that counts as a loss


def oscillator_kernel(w_initial, w_final, rotation, shift):
    """Return M, v and the 0-0 overlap."""
    wi, wf = np.array(w_initial, float), np.array(w_final, float)
    J, K = np.array(rotation, float), np.array(shift, float)
    B = np.vstack([np.sqrt(wf)[:, None] * J, np.diag(np.sqrt(wi))])
    A = B.T @ B
    P = B @ np.linalg.solve(A, B.T)
    kappa = np.concatenate([np.sqrt(wf) * K, np.zeros(len(wi))])
    v = sqrt(2) * (kappa - P @ kappa)
    prefactor = 2 ** (len(wi) / 2) * (wi.prod() * wf.prod()) ** 0.25
    zero_zero = prefactor / sqrt(np.linalg.det(A)) * np.exp(-v @ v / 4)
    return 2 * P - np.eye(2 * len(wi)), v, zero_zero


def lowered(slab, axis, root):
    """Entry n along the axis becomes sqrt(n) times entry n-1."""
    result = np.zeros_like(slab)
    target, source = np.moveaxis(result, axis, -1), np.moveaxis(slab, axis, -1)
    target[..., 1:] = source[..., :-1] * root[1:slab.shape[axis]]
    return result


def overlap_table(kernel, sizes, many_digits=False):
    """Upward recursion, one axis after another, final-state axes first."""
    M, v, zero_zero = kernel
    convert = Decimal if many_digits else float
    kind = object if many_digits else float
    root = np.array([Decimal(k).sqrt() for k in range(max(sizes) + 1)],
                    dtype=object).astype(kind)
    table = np.array(convert(float(zero_zero)), dtype=kind)
    for k, size in enumerate(sizes):
        slabs = [table]
        for q in range(size - 1):
            new = convert(float(v[k])) * slabs[q]
            if q > 0:
                new = new + convert(float(M[k, k])) * root[q] * slabs[q - 1]
            for l in range(k):
                new = new + convert(float(M[k, l])) * lowered(slabs[q], l, root)
            slabs.append(new / root[q + 1])
        table = np.stack(slabs, axis=-1)
    return table


def hermite_functions(w, q, count):
    """Normalized oscillator eigenfunctions on the points q."""
    out = [(w / np.pi) ** 0.25 * np.exp(-w * q * q / 2)]
    for n in range(count - 1):
        new = sqrt(2 * w / (n + 1)) * q * out[n]
        if n > 0:
            new = new - sqrt(n / (n + 1)) * out[n - 1]
        out.append(new)
    return np.array(out)


def first_above(values, limit):
    assert np.any(values > limit)
    return int(np.argmax(values > limit))


# ---------- example: two effective modes of a deep centre in silicon ----------
w_i, w_f = np.array([0.040, 0.055]), np.array([0.035, 0.060])       # eV
angle_deg, shift_lab = 25.0, np.array([1.0, 0.4])                   # amu^1/2 A
temperature, bond_depth = 300.0, 2.3                                # K, eV
quantum = const.hbar ** 2 / (const.atomic_mass * 1e-20) / const.e   # eV
K = shift_lab / sqrt(quantum)                                       # eV^-1/2
c, s = np.cos(np.radians(angle_deg)), np.sin(np.radians(angle_deg))
J = np.array([[c, s], [-s, c]])
huang_rhys = w_f * K ** 2 / 2
kernel = oscillator_kernel(w_i, w_f, J, K)
M, v, I00 = kernel

# Overlaps by direct quadrature of the wavefunctions.
step = 0.7
axis = np.arange(-70, 70 + step / 2, step)
Q1, Q2 = [x.ravel() for x in np.meshgrid(axis, axis, indexing="ij")]
R1, R2 = J[0, 0] * Q1 + J[0, 1] * Q2 + K[0], J[1, 0] * Q1 + J[1, 1] * Q2 + K[1]
f1, f2 = hermite_functions(w_f[0], R1, 6), hermite_functions(w_f[1], R2, 6)
g1, g2 = hermite_functions(w_i[0], Q1, 3), hermite_functions(w_i[1], Q2, 3)
final = (f1[:, None] * f2[None]).reshape(36, -1)
initial = (g1[:, None] * g2[None]).reshape(9, -1)
direct = (final @ initial.T * step ** 2).reshape(6, 6, 3, 3)
quadrature_error = np.abs(direct - overlap_table(kernel, (6, 6, 3, 3))).max()
assert quadrature_error < 1e-10

# Sum rules: explicit sums against operator averages.
table = overlap_table(kernel, (60, 45, 3, 2))
energy = (w_f[0] * (np.arange(60)[:, None] + 0.5)
          + w_f[1] * (np.arange(45)[None] + 0.5))
C = J.T @ np.diag(w_f ** 2) @ J - np.diag(w_i ** 2)
force = J.T @ (w_f ** 2 * K)
mean_sum = {}
for state in [(0, 0), (2, 1)]:
    prob = table[:, :, state[0], state[1]] ** 2
    n_half = np.array(state) + 0.5
    mean_rule = (w_i @ n_half + 0.5 * np.diag(C) @ (n_half / w_i)
                 + 0.5 * np.sum((w_f * K) ** 2))
    mean_sum[state] = np.sum(prob * energy)
    assert abs(prob.sum() - 1) < 1e-10
    assert abs(mean_sum[state] - mean_rule) < 1e-10
cold = table[:, :, 0, 0] ** 2
Sigma = np.diag(1 / (2 * w_i))
variance_rule = 0.5 * np.trace(C @ Sigma @ C @ Sigma) + force @ Sigma @ force
variance_sum = np.sum(cold * (energy - mean_sum[(0, 0)]) ** 2)
assert abs(variance_sum / variance_rule - 1) < 1e-9
small_cut, medium_cut = 1 - cold[:12, :8].sum(), 1 - cold[:20, :14].sum()
plain = overlap_table(oscillator_kernel(w_i, w_f, np.eye(2), K), (2, 2))

# ---------- response to input errors: polynomial, from the derivative ----------
M1, v1, z1 = oscillator_kernel([1.0], [1.0], [[1.0]], [sqrt(8.0)])
h = 1e-5
swap = np.array([[0.0, 1.0], [1.0, 0.0]])
difference = (overlap_table((M1 + h * swap, v1, z1), (30, 8))
              - overlap_table((M1 - h * swap, v1, z1), (30, 8))) / (2 * h)
base = overlap_table((M1, v1, z1), (30, 8))
derivative = np.zeros_like(base)
derivative[1:, 1:] = base[:-1, :-1] * np.sqrt(
    np.outer(np.arange(1, 30), np.arange(1, 8)))
assert np.abs(difference - derivative).max() < 1e-5


# ---------- round-off gain for the purely displaced oscillator ----------
def source_gain(S, source, target):
    """Squared gain at column target of unit relative noise in column source."""
    return sum(comb(target - source, l) ** 2 * comb(2 * l, l) * S ** l
               / perm(target, l) for l in range(target - source + 1))


def forecast_error(S, n):
    return UNIT_ROUNDOFF * sqrt(sum(source_gain(S, p, n) for p in range(n + 1)))


def displaced_study(S, rows=300, levels=60):
    """Recursion against eigenvectors of the initial number operator."""
    ker = oscillator_kernel([1.0], [1.0], [[1.0]], [sqrt(2.0 * S)])
    rec = overlap_table(ker, (rows, levels))
    off = -sqrt(S) * np.sqrt(np.arange(1, rows))
    number = np.diag(np.arange(rows) + float(S)) + np.diag(off, 1) + np.diag(off, -1)
    ref = np.linalg.eigh(number)[1][:, :levels]
    for n in range(levels):      # the outermost lobe is positive
        ref[:, n] *= np.sign(ref[np.nonzero(np.abs(ref[:, n]) > 1e-3)[0][-1], n])
    error = np.linalg.norm(rec - ref, axis=0)
    residual = np.linalg.norm(number @ rec - rec * np.arange(levels), axis=0)
    defect = np.abs(np.sum(rec ** 2, axis=0) - 1)
    return ker, rec, ref, error, residual, defect


# Gain formula against explicit propagation of every single perturbation.
ker10, rec10, ref10, err10, res10, def10 = displaced_study(10)
raising = np.diag(np.sqrt(np.arange(1, 200)), -1) - sqrt(10) * np.eye(200)
for source in (0, 3):
    response = np.diag(rec10[:200, source])
    for n in range(source, 20):
        response = raising @ response / sqrt(n + 1)
    assert abs(np.sum(response ** 2) / source_gain(10, source, 20) - 1) < 1e-8
assert source_gain(10, 0, 20) > source_gain(10, 3, 20)

# Location of the loss, measured and forecast.
loss_rows = []
for S in (4, 10, 20):
    error = err10 if S == 10 else displaced_study(S)[3]
    assert error[:3].max() < 1e-11
    measured = first_above(error, LOSS)
    predicted = first_above(np.array([forecast_error(S, n) for n in range(60)]), LOSS)
    # forecast is statistical: local noise is known to a factor of order one
    assert abs(measured - predicted) <= 0.25 * predicted + 1
    loss_rows.append((S, measured, predicted))
assert loss_rows[0][1] > loss_rows[1][1] >= loss_rows[2][1]

# Completeness sees the squared error, the eigenvalue residual sees it linearly.
large = err10 > 1e-5
square_ratio = def10[large] / err10[large] ** 2
assert np.all(np.abs(square_ratio - 1) < 0.1)
visible = err10 > 1e-9
assert np.all(res10[visible] > 0.9 * err10[visible])
alarm_residual, alarm_defect = first_above(res10, LOSS), first_above(def10, LOSS)
assert alarm_residual <= loss_rows[1][1] < alarm_defect

# Same recursion and same inputs with 50 digits: the loss disappears.
cured = overlap_table(ker10, (300, 60), many_digits=True).astype(float)
cured_error = np.linalg.norm(cured - ref10, axis=0).max()
assert cured_error < 1e-10

# The cold column keeps relative precision far into its tail.
m = np.arange(151)
poisson_root = np.exp(-5 + 0.5 * m * np.log(10) - 0.5 * gammaln(m + 1))
cold_relative = np.abs(rec10[:151, 0] / poisson_root - 1).max()
assert cold_relative < 1e-11

# ---------- loss in the two-mode example, raising initial mode 1 ----------
sizes = (130, 60, 50)
double = overlap_table(kernel, sizes)
exact = overlap_table(kernel, sizes, many_digits=True).astype(float)
pair_error = np.sqrt(np.sum((double - exact) ** 2, axis=(0, 1)))
pair_defect = np.abs(np.sum(double ** 2, axis=(0, 1)) - 1)
assert np.abs(np.sum(exact ** 2, axis=(0, 1)) - 1).max() < 1e-10
assert pair_error[0] < 1e-13
pair_loss = first_above(pair_error, LOSS)
assert pair_defect[pair_loss] < 0.5 * pair_error[pair_loss]
kT = const.k * temperature / const.e
loss_population = np.exp(-pair_loss * w_i[0] / kT)
ground_fraction = np.prod(1 - np.exp(-w_i / kT))

# ---------- neglected anharmonicity: mode 1 alone on a grid ----------
q = np.arange(-110.0, 111.0)
gap = np.subtract.outer(np.arange(len(q)), np.arange(len(q)))
safe = np.where(gap == 0, 1, gap)
kinetic = np.where(gap == 0, np.pi ** 2 / 6, (-1.0) ** np.abs(gap) / safe ** 2)
start = hermite_functions(w_i[0], q - K[0], 1)[0]
a = w_f[0] / sqrt(2 * bond_depth)
curves = {"harmonic": 0.5 * (w_f[0] * q) ** 2,
          "stretch": bond_depth * (1 - np.exp(-a * q)) ** 2,
          "compress": bond_depth * (1 - np.exp(a * q)) ** 2}
progression, mean_above = {}, {}
for name, potential in curves.items():
    level, vector = np.linalg.eigh(kinetic + np.diag(potential))
    weight = (vector.T @ start) ** 2
    progression[name] = weight[:40]
    mean_above[name] = np.sum(weight * (level - level[0]))
single = overlap_table(oscillator_kernel(w_i[:1], w_f[:1], [[1.0]], K[:1]), (40,))
assert np.abs(progression["harmonic"] - single ** 2).max() < 1e-9
moved = {name: 0.5 * np.abs(progression[name] - progression["harmonic"]).sum()
         for name in ("stretch", "compress")}

# ---------- printed numbers ----------
print("initial mode energies (meV):", np.round(1e3 * w_i, 3))
print("final mode energies (meV):", np.round(1e3 * w_f, 3))
print("rotation (degrees):", angle_deg)
print("shifts (amu^1/2 Angstrom):", shift_lab)
print(f"hbar^2/(amu Angstrom^2) = {1e3 * quantum:.5f} meV")
print("Huang-Rhys factors w'K^2/2:", np.round(huang_rhys, 4))
print("v (final 1,2; initial 1,2):", np.round(v, 5))
for k in range(4):
    print(f"M row {k + 1}:", np.round(M[k], 5))
print(f"0-0 overlap = {I00:.6f}, squared = {I00 ** 2:.6e}")
for m1, m2 in [(1, 0), (0, 1), (1, 1)]:
    print(f"<{m1}{m2}'|00> rotated {table[m1, m2, 0, 0]:.6f},"
          f" J=1 {plain[m1, m2]:.6f}")
print(f"0-0 overlap with J=1 = {plain[0, 0]:.6f}")
print(f"largest deviation from quadrature = {quadrature_error:.1e}")
zero_point = 0.5 * w_f.sum()
print(f"mean energy above final zero point, n=00: "
      f"{1e3 * (mean_sum[(0, 0)] - zero_point):.3f} meV")
print(f"same for n=21: {1e3 * (mean_sum[(2, 1)] - zero_point):.3f} meV")
print(f"rms width, n=00: {1e3 * sqrt(variance_sum):.3f} meV")
print(f"missing norm, 12x8 final levels: {small_cut:.2e}")
print(f"missing norm, 20x14 final levels: {medium_cut:.2e}")
print(f"missing norm, 60x45 final levels: {abs(1 - cold.sum()):.1e}")
print("displaced oscillator, first n with column error > 1e-8:")
for S, measured, predicted in loss_rows:
    print(f"  S={S}: measured n={measured}, forecast n={predicted}")
for n in (10, 20, 30, 40, 50):
    print(f"  S=10 n={n}: error {err10[n]:.1e}, forecast "
          f"{forecast_error(10, n):.1e}, norm defect {def10[n]:.1e}")
print(f"S=10 residual > 1e-8 from n={alarm_residual}")
print(f"S=10 norm defect > 1e-8 from n={alarm_defect}")
print(f"S=10 largest error with 50 digits, n<60: {cured_error:.1e}")
print(f"S=10 cold column relative error, m<=150: {cold_relative:.1e}")
print(f"two modes: error > 1e-8 from n1={pair_loss} (n2=0)")
print(f"  error {pair_error[pair_loss]:.1e}, "
      f"norm defect {pair_defect[pair_loss]:.1e}")
print(f"  at n1=49: error {pair_error[-1]:.1e}, norm defect {pair_defect[-1]:.1e}")
print(f"temperature {temperature:.0f} K, kT = {1e3 * kT:.3f} meV")
print(f"thermal weight of n1>={pair_loss}: {loss_population:.1e}")
print(f"thermal weight of ground level 00: {ground_fraction:.4f}")
print(f"Morse depth (rough single bond) = {bond_depth} eV")
for name in curves:
    print(f"mode 1 mean energy, {name}: {1e3 * mean_above[name]:.2f} meV")
for name in moved:
    print(f"mode 1 intensity moved by {name} Morse: {moved[name]:.3f}")
print("all tests passed")
```

Running it gives:

```
initial mode energies (meV): [40. 55.]
final mode energies (meV): [35. 60.]
rotation (degrees): 25.0
shifts (amu^1/2 Angstrom): [1.  0.4]
hbar^2/(amu Angstrom^2) = 4.18016 meV
Huang-Rhys factors w'K^2/2: [4.1864 1.1483]
v (final 1,2; initial 1,2): [ 2.30626  1.11792 -1.37655 -1.83575]
M row 1: [-0.09543 -0.06058  0.89732  0.42665]
M row 2: [-0.06058  0.07242 -0.42875  0.89847]
M row 3: [ 0.89732 -0.42875  0.01735  0.10334]
M row 4: [0.42665 0.89847 0.10334 0.00566]
0-0 overlap = 0.051621, squared = 2.664730e-03
<10'|00> rotated 0.119052, J=1 0.134920
<01'|00> rotated 0.057708, J=1 0.063364
<11'|00> rotated 0.129963, J=1 0.138292
0-0 overlap with J=1 = 0.061820
largest deviation from quadrature = 2.3e-15
mean energy above final zero point, n=00: 216.415 meV
same for n=21: 354.016 meV
rms width, n=00: 89.853 meV
missing norm, 12x8 final levels: 4.82e-04
missing norm, 20x14 final levels: 1.37e-08
missing norm, 60x45 final levels: 1.3e-15
displaced oscillator, first n with column error > 1e-8:
  S=4: measured n=38, forecast n=36
  S=10: measured n=21, forecast n=20
  S=20: measured n=15, forecast n=15
  S=10 n=10: error 4.6e-12, forecast 7.6e-12, norm defect 1.9e-15
  S=10 n=20: error 6.1e-09, forecast 1.1e-08, norm defect 2.0e-15
  S=10 n=30: error 1.9e-06, forecast 3.7e-06, norm defect 3.6e-12
  S=10 n=40: error 2.8e-04, forecast 5.7e-04, norm defect 7.9e-08
  S=10 n=50: error 2.5e-02, forecast 5.1e-02, norm defect 6.3e-04
S=10 residual > 1e-8 from n=15
S=10 norm defect > 1e-8 from n=38
S=10 largest error with 50 digits, n<60: 1.6e-14
S=10 cold column relative error, m<=150: 6.9e-14
two modes: error > 1e-8 from n1=39 (n2=0)
  error 1.4e-08, norm defect 4.9e-15
  at n1=49: error 2.7e-07, norm defect 7.8e-16
temperature 300 K, kT = 25.852 meV
thermal weight of n1>=39: 6.2e-27
thermal weight of ground level 00: 0.6934
Morse depth (rough single bond) = 2.3 eV
mode 1 mean energy, harmonic: 146.68 meV
mode 1 mean energy, stretch: 110.30 meV
mode 1 mean energy, compress: 197.72 meV
mode 1 intensity moved by stretch Morse: 0.239
mode 1 intensity moved by compress Morse: 0.255
all tests passed
```
